# Exponential field acceleration of oxide breakdown in the thermochemical E model: a program that tests the result

```python
# Thermochemical E model of oxide breakdown.
# Result under test: t_BD = A exp[(H0 - p0*L*F)/(kB*T)],  L = (2 + k)/3,
# so that gamma = -d ln(t_BD)/dF = p0*(2 + k)/(3*kB*T).
# F: macroscopic field in the oxide; k: dielectric constant; L: local-field factor
# This L holds in a cubic lattice for a bond site as polarizable as the host sites.
# p0: dipole of the transition state minus dipole of the intact bond, along F
# H0: zero-field barrier; A: prefactor from attempt frequency and broken fraction
# Lattice sums use Gaussian units with the in-plane lattice constant equal to 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---------- rough model parameters for a thermal SiO2 gate oxide ----------
k_static, k_optical = 3.9, 2.25
p0 = 7.0                    # e*angstrom
H0 = 2.6                    # eV
attempt = 1.0e13            # 1/s
f_crit = 0.01               # broken fraction at breakdown
temperature = 378.15        # K
thickness_nm = 10.0
F_stress, F_use, F_low = 10.0, 6.0, 5.0     # MV/cm
phi_eV, mass_ratio = 3.1, 0.42              # tunnel barrier, oxide mass / m
bond_length = 1.6           # angstrom, rough Si-O distance

kB_eV = const.k / const.e
kT = kB_eV * temperature
eA_MVcm = const.angstrom * 1e8      # energy in eV of 1 e*angstrom in 1 MV/cm
L = (2 + k_static) / 3
gamma = p0 * L * eA_MVcm / kT       # cm/MV


def work(F):
    """Barrier lowering p0*L*F in eV."""
    return p0 * L * F * eA_MVcm


def lifetime(F, T=temperature):
    """Closed formula for aligned bonds, in seconds."""
    return -np.log1p(-f_crit) / attempt * np.exp((H0 - work(F)) / (kB_eV * T))


# ---------- local field: self-consistent dipoles in a finite film ----------
radius = 200
grid = np.arange(-radius, radius + 1)
rho2 = (grid[:, None]**2 + grid[None, :]**2).ravel().astype(float)
rho2 = rho2[rho2 <= radius**2]


def plane_field(z):
    """Normal field at height z of a square lattice of unit normal dipoles."""
    r2 = rho2 + z * z
    r2 = r2[r2 > 0]
    r_edge = np.sqrt(radius**2 + z * z)
    tail = 2 * np.pi * (z * z / r_edge**3 - 1 / r_edge)
    return np.sum((3 * z * z - r2) / r2**2.5) + tail


def coupling_matrix(spacing, planes=29):
    sums = np.zeros(planes)
    for j in range(4):          # farther planes decay exponentially
        sums[j] = plane_field(j * spacing)
    index = np.arange(planes)
    return sums[np.abs(index[:, None] - index[None, :])]


def film(alpha, matrix, spacing):
    """Dielectric constant, middle and surface local factors of the film."""
    n = len(matrix)
    dip = np.linalg.solve(np.eye(n) / alpha - matrix, np.ones(n))
    F_macro = 1 - 4 * np.pi * dip[n // 2] / spacing
    return 1 / F_macro, dip[n // 2] / alpha / F_macro, dip[0] / alpha / F_macro


alpha_cubic = 3 / (4 * np.pi) * (k_static - 1) / (k_static + 2)
cubic = coupling_matrix(1.0)
k_film, L_film, L_surface = film(alpha_cubic, cubic, 1.0)
assert abs(k_film - k_static) < 1e-3
assert abs(L_film - (2 + k_film) / 3) < 1e-4
k_weak, L_weak, _ = film(0.05, cubic, 1.0)
assert abs(L_weak - (2 + k_weak) / 3) < 1e-4

stretch = 1.1
stretched = coupling_matrix(stretch)
alpha_str = brentq(lambda a: film(a, stretched, stretch)[0] - k_static, 0.02, 0.2)
L_stretched = film(alpha_str, stretched, stretch)[1]
assert abs(L_stretched - L) > 0.05      # stretching the cubic lattice changes the factor

# ---------- energy of a dipole inserted among polarizable neighbours ----------
sites = np.array([[i, j, l] for i in range(4) for j in range(4) for l in range(4)],
                 dtype=float)
n_sites = len(sites)
sep = sites[:, None, :] - sites[None, :, :]
dist = np.sqrt(np.sum(sep**2, axis=2))
np.fill_diagonal(dist, 1.0)
tensor = (3 * sep[:, :, :, None] * sep[:, :, None, :] / dist[:, :, None, None]**5
          - np.eye(3) / dist[:, :, None, None]**3)
tensor[np.arange(n_sites), np.arange(n_sites)] = 0.0
tensor = tensor.transpose(0, 2, 1, 3).reshape(3 * n_sites, 3 * n_sites)
stiffness = np.eye(3 * n_sites) / alpha_cubic - tensor
assert np.linalg.eigvalsh(stiffness).min() > 0      # stationary point is a minimum


def relaxed_energy(fixed, applied):
    induced = np.linalg.solve(stiffness, applied + tensor @ fixed)
    total = induced + fixed
    return (induced @ induced / (2 * alpha_cubic)
            - total @ tensor @ total / 2 - total @ applied)


applied = np.tile([0.0, 0.0, 0.3], n_sites)
none = np.zeros(3 * n_sites)
fixed = none.copy()
where = 3 * 21
fixed[where:where + 3] = [0.2, -0.1, 0.5]
mixed = (relaxed_energy(fixed, applied) - relaxed_energy(fixed, none)
         - relaxed_energy(none, applied) + relaxed_energy(none, none))
field_before = np.linalg.solve(stiffness, applied) / alpha_cubic
assert abs(mixed + fixed @ field_before) < 1e-10


# ---------- barrier and thermal rate of a soft bond ----------
def bond_energy(s, W):
    """s = 0: intact bond; s = 1: transition state at zero field."""
    return H0 * (3 * s**2 - 2 * s**3) - W * s


def end_points(W):
    low = minimize_scalar(lambda s: bond_energy(s, W), bounds=(-0.3, 0.5),
                          method="bounded", options={"xatol": 1e-8})
    top = minimize_scalar(lambda s: -bond_energy(s, W), bounds=(0.5, 1.3),
                          method="bounded", options={"xatol": 1e-8})
    return low.fun, -top.fun, top.x


def soft_barrier(W):
    low, top, _ = end_points(W)
    return top - low


def log_rate(W):
    """Log of the transition-state rate, up to a field-free constant."""
    low, top, s_top = end_points(W)
    s = np.linspace(-0.6, s_top, 20001)
    weight = trapezoid(np.exp(-(bond_energy(s, W) - low) / kT), s)
    return -(top - low) / kT - np.log(weight)


for F in (F_use, F_stress):
    closed = H0 * (1 - 2 * work(F) / (3 * H0))**1.5
    assert abs(soft_barrier(work(F)) - closed) < 1e-7
W_small = 0.05
second_order = soft_barrier(W_small) - (H0 - W_small)
assert abs(second_order / (W_small**2 / (6 * H0)) - 1) < 0.01

# Whole chain at low field: film sum for the local field, integral for the rate.
dF = 0.1
W_film = p0 * L_film * dF * eA_MVcm
gamma_chain = (log_rate(W_film) - log_rate(-W_film)) / (2 * dF)
# Thermal anharmonic shift of the intact bond is about kT/(6*H0), i.e. 0.2 percent.
assert abs(gamma_chain / gamma - 1) < 0.005
soft_ratio = np.exp(log_rate(work(F_stress)) - log_rate(work(F_use)))
gamma_soft = np.log(soft_ratio) / (F_stress - F_use)

# ---------- first-order kinetics and apparent activation energy ----------
rate = attempt * np.exp(-(H0 - work(F_stress)) / kT)
t_stress, t_use, t_low = (lifetime(F) for F in (F_stress, F_use, F_low))
run = solve_ivp(lambda t, y: -rate * y, (0, t_stress), [1.0], rtol=1e-10, atol=1e-12)
assert abs((1 - run.y[0, -1]) / f_crit - 1) < 1e-6
T1, T2 = temperature - 1, temperature + 1
Ea_numeric = (np.log(lifetime(F_stress, T1) / lifetime(F_stress, T2))
              / (1 / (kB_eV * T1) - 1 / (kB_eV * T2)))
assert abs(Ea_numeric - (H0 - work(F_stress))) < 1e-6

# ---------- randomly oriented bonds ----------
cosine = np.linspace(-1, 1, 40001)


def random_lifetime(F, fraction):
    def excess(log_t):
        power = np.log(attempt) + log_t - (H0 - work(F) * cosine) / kT
        broken = -np.expm1(-np.exp(np.minimum(power, 50.0)))
        return trapezoid(broken, cosine) / 2 - fraction
    return np.exp(brentq(excess, -40, 90, xtol=1e-11))


x_stress = work(F_stress) / kT
early = 1e-5
mean_rate = attempt * np.exp(-H0 / kT) * np.sinh(x_stress) / x_stress
assert abs(random_lifetime(F_stress, early) * mean_rate / early - 1) < 1e-3
t_rand_stress = random_lifetime(F_stress, f_crit)
t_rand_use = random_lifetime(F_use, f_crit)
gamma_random = np.log(t_rand_use / t_rand_stress) / (F_stress - F_use)

# ---------- tunnelling current through the triangular barrier ----------
m_ox = mass_ratio * const.m_e


def exponent(height_eV, F):
    return (4 * np.sqrt(2 * m_ox) * (height_eV * const.e)**1.5
            / (3 * const.hbar * const.e * F * 1e8))


def current(F, thermal_eV):
    """Current density in A/cm2 from a free-electron metal with a 3 eV Fermi sea.

    Depth is the energy below the Fermi level. The image force and the conservation
    of transverse momentum are left out. The current and its ratio between two
    fields depend on the emitter.
    """
    depth = np.linspace(-phi_eV, 3.0, 40001)
    supply = thermal_eV * np.logaddexp(0, depth / thermal_eV)
    integral = trapezoid(supply * np.exp(-exponent(phi_eV + depth, F)), depth)
    J = const.e * const.m_e / (2 * np.pi**2 * const.hbar**3) * integral * const.e**2
    return J * 1e-4


width = phi_eV / (F_stress * 1e8)
action = quad(lambda u: 2 * width * np.sqrt(2 * m_ox * phi_eV * const.e * (1 - u))
              / const.hbar, 0, 1)[0]
assert abs(action / exponent(phi_eV, F_stress) - 1) < 1e-6
cold_closed = (const.e**3 * (F_stress * 1e8)**2 * const.m_e
               / (16 * np.pi**2 * const.hbar * phi_eV * const.e * m_ox)
               * np.exp(-exponent(phi_eV, F_stress)) * 1e-4)
# The closed form linearizes the exponent, which costs about 4 percent here.
assert abs(current(F_stress, 1e-3) / cold_closed - 1) < 0.06
assert phi_eV / (F_low * 0.1) < thickness_nm    # triangular at the Fermi level
J_stress, J_use, J_low = (current(F, kT) for F in (F_stress, F_use, F_low))

# ---------- output ----------
debye = const.e * const.c * 10 * 1e-8 / 1e-18
print(f"dielectric constant, static: {k_static}")
print(f"bond dipole change p0: {p0:.1f} e A = {p0 * debye:.1f} debye")
print(f"charge needed over {bond_length} A: {p0 / bond_length:.2f} e")
print(f"zero-field barrier H0: {H0} eV")
print(f"attempt frequency: {attempt:.1e} 1/s")
print(f"critical broken fraction: {f_crit}")
print(f"temperature: {temperature} K, kT = {kT:.5f} eV")
print(f"oxide thickness: {thickness_nm} nm")
print(f"local factor (2+k)/3: {L:.4f}")
print(f"local factor, film sum, middle: {L_film:.4f}")
print(f"local factor, film sum, surface plane: {L_surface:.4f}")
print(f"local factor, planes {stretch} times apart: {L_stretched:.4f}")
print(f"effective dipole p0*L: {p0 * L:.3f} e A")
print(f"barrier lowering per MV/cm: {work(1):.4f} eV")
print(f"gamma: {gamma:.3f} cm/MV")
print(f"gamma in decades: {gamma / np.log(10):.3f} per MV/cm")
print(f"gamma from film sum and rate integral: {gamma_chain:.3f} cm/MV")
print(f"gamma at 298.15 K: {gamma * temperature / 298.15:.3f} cm/MV")
print(f"field where x = 1: {1 / gamma:.3f} MV/cm")
print(f"field of zero linear barrier: {H0 / work(1):.2f} MV/cm")
for name, F, t in (("stress", F_stress, t_stress), ("use", F_use, t_use),
                   ("low", F_low, t_low)):
    print(f"{name}: {F} MV/cm, {F * thickness_nm / 10:.1f} V across oxide")
    print(f"  linear barrier: {H0 - work(F):.3f} eV")
    print(f"  lifetime: {t:.3e} s = {t / const.year:.3e} years")
print(f"lifetime ratio use/stress: {t_use / t_stress:.3e}")
print(f"soft barrier at stress: {soft_barrier(work(F_stress)):.3f} eV")
print(f"soft barrier at use: {soft_barrier(work(F_use)):.3f} eV")
print(f"soft bond, ratio use/stress: {soft_ratio:.3e}")
print(f"soft bond, mean gamma: {gamma_soft:.3f} cm/MV")
print(f"random bonds, lifetime at stress: {t_rand_stress:.3e} s")
print(f"random bonds, lifetime at use: {t_rand_use:.3e} s")
print(f"random bonds, mean gamma: {gamma_random:.3f} cm/MV")
print(f"gamma with k = {k_optical}: {gamma * (2 + k_optical) / (3 * L):.3f} cm/MV")
print(f"gamma with stretched lattice: {gamma * L_stretched / L:.3f} cm/MV")
print(f"tunnel barrier: {phi_eV} eV, oxide mass: {mass_ratio} m")
print(f"tunnel exponent at stress: {exponent(phi_eV, F_stress):.2f}")
print(f"current at stress: {J_stress:.2e} A/cm2")
print(f"current at use: {J_use:.2e} A/cm2")
print(f"charge passed by breakdown, stress: {J_stress * t_stress:.2e} C/cm2")
print(f"charge passed by breakdown, use: {J_use * t_use:.2e} C/cm2")
print(f"constant charge, ratio use/stress: {J_stress / J_use:.3e}")
print(f"constant charge, ratio low/stress: {J_stress / J_low:.3e}")
print(f"E model, ratio low/stress: {t_low / t_stress:.3e}")
print("checks complete")
```

Running it gives:

```
dielectric constant, static: 3.9
bond dipole change p0: 7.0 e A = 33.6 debye
charge needed over 1.6 A: 4.38 e
zero-field barrier H0: 2.6 eV
attempt frequency: 1.0e+13 1/s
critical broken fraction: 0.01
temperature: 378.15 K, kT = 0.03259 eV
oxide thickness: 10.0 nm
local factor (2+k)/3: 1.9667
local factor, film sum, middle: 1.9667
local factor, film sum, surface plane: 1.9299
local factor, planes 1.1 times apart: 1.6934
effective dipole p0*L: 13.767 e A
barrier lowering per MV/cm: 0.1377 eV
gamma: 4.225 cm/MV
gamma in decades: 1.835 per MV/cm
gamma from film sum and rate integral: 4.216 cm/MV
gamma at 298.15 K: 5.358 cm/MV
field where x = 1: 0.237 MV/cm
field of zero linear barrier: 18.89 MV/cm
stress: 10.0 MV/cm, 10.0 V across oxide
  linear barrier: 1.223 eV
  lifetime: 2.024e+01 s = 6.416e-07 years
use: 6.0 MV/cm, 6.0 V across oxide
  linear barrier: 1.774 eV
  lifetime: 4.417e+08 s = 1.401e+01 years
low: 5.0 MV/cm, 5.0 V across oxide
  linear barrier: 1.912 eV
  lifetime: 3.019e+10 s = 9.573e+02 years
lifetime ratio use/stress: 2.183e+07
soft barrier at stress: 1.353 eV
soft barrier at use: 1.819 eV
soft bond, ratio use/stress: 1.558e+06
soft bond, mean gamma: 3.565 cm/MV
random bonds, lifetime at stress: 2.170e+03 s
random bonds, lifetime at use: 2.556e+10 s
random bonds, mean gamma: 4.071 cm/MV
gamma with k = 2.25: 3.043 cm/MV
gamma with stretched lattice: 3.638 cm/MV
tunnel barrier: 3.1 eV, oxide mass: 0.42 m
tunnel exponent at stress: 24.16
current at stress: 4.73e-03 A/cm2
current at use: 2.95e-10 A/cm2
charge passed by breakdown, stress: 9.58e-02 C/cm2
charge passed by breakdown, use: 1.30e-01 C/cm2
constant charge, ratio use/stress: 1.603e+07
constant charge, ratio low/stress: 4.633e+10
E model, ratio low/stress: 1.492e+09
checks complete
```
